## Range of interplanar force constants in metals and insulators

A phonon calculation along a symmetry direction keeps force constants up to some largest plane distance $N$. A periodic supercell in which one plane is displaced, or a uniform mesh of $q$ points from which the branch is interpolated, then needs at least $2N$ planes or points, because it separates distances only up to half its length. In an insulator the error falls exponentially with $N$, provided the macroscopic field of a polar crystal is treated as described at the end. In a metal with a Kohn anomaly on the branch it falls as an oscillating power of $N$ until the electronic temperature cuts the tail off, so $N$ must be chosen together with the smearing. The difference comes from where the static electronic susceptibility is singular as a function of complex wavevector.

### Decay in space and singularities in $q$

The ions are treated adiabatically and harmonically, with $\Phi_{\alpha\beta}(\mathbf R)=\partial^2E/\partial u_{0\alpha}\partial u_{\mathbf R\beta}$. Let $\mathbf q$ be normal to lattice planes of spacing $d$ and cell area $A$, and put $x=nd$. All atoms of plane $n$ share one phase, so for a polarization $\alpha$ that symmetry decouples

$$MD(q)=\sum_n\Phi_n e^{-iqnd},\qquad \Phi_n=\sum_{\mathbf R\in\text{plane }n}\Phi_{\alpha\alpha}(\mathbf R)=\frac{d}{2\pi}\int_{-\pi/d}^{\pi/d}dq\,MD(q)\,e^{iqx}.$$

With several atoms per cell $\Phi_n$ carries sublattice indices and the argument is unchanged.

If $D(q)$ is analytic for $|\mathrm{Im}\,q|\le\gamma$, the contour can be lifted to $q+i\gamma$. The two vertical sides cancel by periodicity, and $|\Phi_n|\le M\max|D(q+i\gamma)|\,e^{-\gamma x}$. Conversely, exponentially decaying $\Phi_n$ make the series converge in a strip, so a singularity at real $q$ excludes exponential decay. A singularity at $q=p$ contributes $e^{ipx}$ times the transform of its singular part in $s=q-p$, because the smooth remainder transforms to something smaller than any power of $1/x$.

Three transforms are needed for $x>0$. The derivative of $\ln|s|$ is $P(1/s)$, whose transform is $\frac{i}{2\pi}\int ds\,\sin(sx)/s=i/2$. Integration by parts makes this equal to $-ix$ times the transform of $\ln|s|$, and a factor $s$ acts as $-i\,d/dx$:

$$\int\frac{ds}{2\pi}e^{isx}\ln|s|=-\frac1{2x},\qquad \int\frac{ds}{2\pi}e^{isx}\,s\ln|s|=-\frac{i}{2x^2}.$$

Rotating $s=iu/x$ gives $\int_0^\infty\sqrt s\,e^{isx}ds=\Gamma(\tfrac32)\,e^{3\pi i/4}x^{-3/2}$.

### The metal: from the susceptibility to the planes

Atomic units are used ($\hbar=m=e=1$). Take one ion of charge $Z$ per cell with a local pseudopotential $v(k)$, kept to second order, in an electron gas that responds in the random-phase approximation. An external potential $V$ induces $\delta n=\chi_0(V+4\pi\,\delta n/k^2)$, so $\delta n=\chi_0V/\epsilon$ with $\epsilon=1-4\pi\chi_0/k^2$ and $\chi_0<0$. The second-order energy $\frac12\int\delta n\,V$ contains the ion positions only through $\sum_{ij}e^{i\mathbf k\cdot(\mathbf R_i-\mathbf R_j)}$. It is therefore a pair interaction, and with the direct repulsion

$$\phi(k)=\frac{4\pi Z^2}{k^2}+\frac{v^2\chi_0}{\epsilon}.$$

A local-density kernel adds a constant to $4\pi/k^2$ in $\epsilon$, which changes amplitudes but no exponent. A kernel with its own singularity at $2k_F$ is excluded.

Differentiating $\phi(\mathbf R+\mathbf u_{\mathbf R}-\mathbf u_0)$ once in each displacement gives $\Phi_{\alpha\alpha}(\mathbf R)=-\partial_\alpha^2\phi=\int\frac{d^3k}{(2\pi)^3}k_\alpha^2\phi\,e^{i\mathbf k\cdot\mathbf R}$ for $\mathbf R\neq0$. Plane $n$ is the two-dimensional lattice $\boldsymbol\rho$ shifted by $\boldsymbol\tau_n$, and $\sum_{\boldsymbol\rho}e^{i\mathbf k_\perp\cdot\boldsymbol\rho}=(4\pi^2/A)\sum_{\mathbf g}\delta(\mathbf k_\perp-\mathbf g)$ over in-plane reciprocal vectors $\mathbf g$. Hence

$$\Phi_n=\frac1A\sum_{\mathbf g}e^{i\mathbf g\cdot\boldsymbol\tau_n}\int\frac{dk}{2\pi}\,W\,\phi\!\left(\sqrt{k^2+g^2}\right)e^{ikx},\tag{1}$$

with $W=k^2$ for the longitudinal (L) and $W=g_y^2$ for a transverse (T) polarization along $y$.

The spin-summed susceptibility is $\chi_0=2\int\frac{d^3k}{(2\pi)^3}\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k+\mathbf q}}$. The substitution $\mathbf k\to-\mathbf k-\mathbf q$ turns the second term into the first, which doubles it and leaves a principal value. With $w$ the component of $\mathbf k$ along $\mathbf q$, $\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k+\mathbf q}=-q(w+q/2)$, so

$$\chi_0(q)=-\frac1{2\pi^3q}\,P\!\!\int dw\,\frac{S(w)}{w+q/2},\tag{2}$$

where $S(w)$ is the occupied area of the slice at $w$. The integral is analytic in $q$ as long as $S$ is analytic at the pole $w=-q/2$. At zero temperature $S$ ends abruptly at $w=-k_F$, and the pole reaches that end at $q=2k_F$. The wavevector then joins two points of the Fermi surface with parallel tangent planes, and electron-hole pairs of vanishing energy cease to be available.

For the sphere $S=\pi(k_F^2-w^2)$. With $h=q/2$, write $S(w)=\pi(k_F^2-h^2)+\pi(h-w)(h+w)$. The second piece integrates to $2\pi hk_F$ and the first to a logarithm:

$$\chi_0=-\frac1{2\pi^3q}\left[\pi qk_F+\pi(k_F^2-h^2)\ln\left|\frac{h+k_F}{h-k_F}\right|\right],$$

which is the Lindhard function. For $s=q-2k_F$ one has $h-k_F=s/2$ and $k_F^2-h^2\simeq-k_Fs$, so the bracket contains $+\pi k_Fs\ln|s|$, and with $q\simeq2k_F$ in the prefactor

$$\delta\chi_0=-\frac{1}{4\pi^2}s\ln|s|=-\frac{N_0}{4k_F}\,s\ln|s|,\qquad N_0=\frac{k_F}{\pi^2}.$$

The way $S$ ends fixes the exponent. For two flat sheets $S$ is constant up to the edge, (2) gives $\ln|s|$, and the tail of $\chi_0$ is $1/x$. For a cylinder with $\mathbf q$ normal to its axis, $S\propto\sqrt{k_F^2-w^2}$. The function $\pi[h-\sqrt{h^2-k_F^2}]$ vanishes at infinity, is analytic off the cut $|h|<k_F$, and jumps across it by the same amount as $\int dw\sqrt{k_F^2-w^2}/(w+h)$, so the two are equal. On the cut the principal value averages the two sides and the root drops out. The singularity is a one-sided $\sqrt s$ and the tail is $x^{-3/2}$. The sphere gives $x^{-2}$. Each direction along which the distance between the two joined sheets varies quadratically costs a factor $x^{-1/2}$. For a general surface the same reasoning applies to each pair of points with parallel tangent planes and opposite velocities, with the local velocities and the relative curvature of the two sheets setting the amplitude. Electron and hole sheets of matching curvature nest, and their tail is $1/x$ although both are curved.

### The asymptotic law

Since $\frac{d}{d\chi_0}\frac{\chi_0}{1-4\pi\chi_0/k^2}=\epsilon^{-2}$, the leading singular part of the interaction is $\delta\phi=(v^2/\epsilon^2)\,\delta\chi_0$ at $2k_F$. In (1) the argument reaches $2k_F$ at real $k=\pm p$, $p=\sqrt{4k_F^2-g^2}$, for every $g<2k_F$. There $s\simeq\pm(p/2k_F)(k\mp p)$. The constant inside the logarithm only adds a term linear in $k\mp p$, which is analytic. The two points contribute with opposite signs, and $(e^{ipx}-e^{-ipx})(-i/2x^2)=\sin(px)/x^2$, so

$$\Phi_n\simeq-C\sum_{|\mathbf g|<2k_F}e^{i\mathbf g\cdot\boldsymbol\tau_n}\,W_p\,p\,\frac{\sin px}{x^2},\qquad C=\frac{N_0v^2}{8k_F^2A\,\epsilon^2}\bigg|_{2k_F},\tag{3}$$

with $W_p=p^2$ (L) or $g_y^2$ (T). The term $\mathbf g=0$ is absent from the transverse constants, so a direction with no shell inside $2k_F$ has no transverse power tail in this model. The same singularities, folded into the zone, are the Kohn anomalies of $D(q)$.

The variation of the smooth factors yields $s^2\ln|s|$, which transforms as $x^{-3}$. The second order in $\delta\chi_0$ yields $s^2\ln^2|s|$. Setting $s=u/x$ gives $x^{-3}u^2(\ln|u|-\ln x)^2$, in which the $\ln^2x$ term is a polynomial in $u$ and contributes nothing, leaving $x^{-3}\ln x$. Relative to the envelope, corrections to (3) are thus of order $\ln x/x$. The linearization of $s\simeq(k-p)(k+p)/4k_F$ needs $px\gg1$, so (3) sets in late for a shell just inside $2k_F$. The amplitude vanishes if $v(2k_F)=0$. Shells with $g>2k_F$ have the branch point at $k=i\sqrt{g^2-4k_F^2}$ and decay exponentially, as do the contributions of the complex zeros of $\epsilon$.

### Temperature cuts the tail

The power law is exact only at $T=0$. The susceptibility is linear in the occupations, and $f(\varepsilon)=\int dE\,(-f'(E))\,\theta(E-\varepsilon)$, so $\chi_0(T)$ is the average of zero-temperature functions over Fermi energies $E$. To first order in $\delta\chi_0$, each term of (3) is averaged in the same way. From $p^2=8E-g^2$, $dp/dE=4/p$, and the phase varies as $e^{i(E-\mu)\tau}$ with $\tau=4x/p$. Near each pole $E_m-\mu=i\pi k_BT(2m+1)$ one has $-f'\simeq-k_BT/(E-E_m)^2$. Closing the contour above gives $2\pi i(-k_BT)(i\tau)\sum_{m\ge0}e^{-(2m+1)z}=2z\,e^{-z}/(1-e^{-2z})$ with $z=\pi k_BT\tau$. Each term of (3) is therefore multiplied by

$$\frac{z}{\sinh z},\qquad z=\frac{x}{\xi},\qquad \xi=\frac{p}{4\pi k_BT}=\frac{p}{2k_F}\,\frac{v_F}{2\pi k_BT},\tag{4}$$

neglecting the change of amplitude and of $dp/dE$ over the thermal window. Beyond $\xi$ a metal at finite temperature also has exponentially decaying force constants.

### One formula for both cases

The response of the occupation of site $0$ to the energy of site $n$ follows from $\delta G=G\,\delta\varepsilon\,G$ under the frequency integral that gives the density:

$$\chi_n=\int\frac{d\omega}{2\pi}\,G_{0n}(\mu+i\omega)\,G_{n0}(\mu+i\omega).$$

At complex energy $G\sim e^{-\kappa(\omega)x}$, where $\kappa$ is the imaginary part of the Bloch wavevector. In a metal $\kappa=|\omega|/v_F$ reaches zero and $\int d\omega\,e^{-2|\omega|x/v_F}=v_F/x$ is a power. At finite temperature the smallest frequency is $\pi k_BT$, which gives $e^{-2\pi k_BTx/v_F}$ as in (4). With $\mu$ in a gap, $\kappa$ stays above some $\kappa_0>0$.

A spinless half-filled chain shows this exactly. Let $H=\Sigma+K$, with site energies $\Sigma_j=(-1)^j\Delta$, hopping $-t$ in $K$, $\mu=0$, and distance counted in sites. Ion $j$ sits between sites $j-1$ and $j$ and shifts the site energies by $\varepsilon_j=\alpha(u_{j+1}-u_j)$. Then $u_0$ acts on sites $-1,0$ and $u_n$ on sites $n-1,n$, each with signs $+,-$, and the four products give $\Phi_n=\alpha^2(2\chi_n-\chi_{n+1}-\chi_{n-1})$.

Because $K$ connects sites of opposite $\Sigma$, the two anticommute, $H^2=\Delta^2+K^2$, and $G=-(i\omega+H)R$ with $R=(\omega^2+\Delta^2+K^2)^{-1}$. The eigenvalues of $K^2$ are $2t^2(1+\cos2k)$. Defining $\sinh\kappa=\sqrt{\Delta^2+\omega^2}/2t$ turns the denominator into $2t^2(\cosh2\kappa+\cos2k)$. The geometric series $\sum_m(-1)^me^{-2\kappa|m|}e^{2imk}=\sinh2\kappa/(\cosh2\kappa+\cos2k)$ then gives $R_{2m}=(-1)^me^{-2\kappa|m|}/(2t^2\sinh2\kappa)$, and $R$ vanishes at odd distance. For odd $n$, $G_{0n}=t(R_{n-1}+R_{n+1})=\pm e^{-\kappa n}/(2t\cosh\kappa)$. For even $n$, $G_{0n}=-(i\omega+\Delta)R_n$. The part of $(i\omega+\Delta)^2$ even in $\omega$ is $\Delta^2-\omega^2$, and $4t^4\sinh^22\kappa=4t^2\cosh^2\kappa\,(\Delta^2+\omega^2)$. Thus

$$\chi_n=\int\frac{d\omega}{2\pi}\,\frac{\eta\,e^{-2\kappa n}}{4t^2\cosh^2\kappa},\qquad\eta=1\ (n\text{ odd}),\quad\eta=\frac{\Delta^2-\omega^2}{\Delta^2+\omega^2}\ (n\text{ even}).\tag5$$

For $\Delta=0$, $\eta=-(-1)^n$ and $\kappa\simeq|\omega|/2t$, the integral of the exponential is $2t/n$, and $\chi_n\to-(-1)^n/(4\pi tn)$. The neighbours have the opposite sign, so the second difference multiplies by four: $\Phi_n\to-\alpha^2(-1)^n/(\pi tn)$, the flat-sheet law with $2k_F=\pi$.

For $\Delta>0$, $\sinh\kappa_0=\Delta/2t$ and $\kappa-\kappa_0\simeq\omega^2/(4t\Delta c)$ with $c=\cosh\kappa_0$. The Gaussian integral is $\sqrt{2\pi t\Delta c/n}$, $\eta\to1$, and the second difference of $e^{-2\kappa_0n}$ gives $2-2\cosh2\kappa_0=-4\sinh^2\kappa_0$:

$$\Phi_n\to-4\alpha^2\sinh^2\!\kappa_0\;\frac{\sqrt{2\pi t\Delta c/n}}{8\pi t^2c^2}\;e^{-2\kappa_0n}.\tag6$$

For a small gap $2\kappa_0\simeq\Delta/t$, so the decay length grows as the inverse gap. At shorter distances $\omega\sim t/n\gg\Delta$ dominates (5) and the chain approaches the metallic law, with a relative deviation of order $\Delta n/t$.

### Three-dimensional insulators and the dipole term

In mean field the argument carries over slice by slice. For each $\mathbf k_\perp$ there is no real Bloch solution at $\mu+i\omega$, so $\kappa>0$. Its minimum $\kappa_0$ over the bounded range of $\mathbf k_\perp$ and over $\omega$ is positive, and $\chi_0$ is analytic for $|\mathrm{Im}\,q|<2\kappa_0$. Screening inverts the dielectric matrix. In a finite plane-wave basis its determinant is analytic in that strip up to the nearest Coulomb pole, at $|\mathrm{Im}\,q|=g$ for the smallest $g\ne0$, and, for a stable electronic state, nonzero on the real axis, so by continuity it is nonzero in some strip. The decay rate is set by the nearest of the singularities of $\chi_0$, the complex zeros of $\det\epsilon$ and the Coulomb poles. Since $\kappa_0$ depends on where $\mu$ is placed in the gap and the response does not, $2\kappa_0$ is only a lower bound for the rate of $\chi_0$. The gap alone does not determine the rate.

The dipole constants of a polar crystal fall as $r^{-3}$ between atoms but not between planes. For unit charges $\phi=4\pi/(k^2+g^2)$ in (1). With $k^2/(k^2+g^2)=1-g^2/(k^2+g^2)$ and $\int\frac{dk}{2\pi}e^{ikx}/(k^2+g^2)=e^{-gx}/2g$,

$$\Phi_n^{L}=-\frac{2\pi}{A}\sum_{\mathbf g\ne0}g\,e^{-gx}e^{i\mathbf g\cdot\boldsymbol\tau_n}\qquad(n\neq0).$$

The $\mathbf g=0$ term is a constant in $k$ and vanishes for $x\ne0$: a uniform dipole sheet has no field outside itself. In the same way the macroscopic term $(\mathbf q\cdot Z^*)^2/(\mathbf q\cdot\epsilon_\infty\cdot\mathbf q)$ depends on direction only and is constant on a line through $\Gamma$. An isotropic $\epsilon_\infty$ rescales the sum, and an anisotropic one also changes the rates.

### How large

The model metal has round parameters: fcc along [100], $Z=1$, $a=10$ bohr, and $v=-4\pi Z\cos(kr_c)\,e^{-k^2\sigma^2/2}/k^2$ with $r_c=2.5$ bohr, $\sigma=0.5$ bohr. Then $d=5$ bohr, $A=50$ bohr², the density $4/a^3$ is $0.0040$ bohr⁻³, $k_F=0.49109$ bohr⁻¹ and $N_0=0.04976$ Ha⁻¹bohr⁻³. The in-plane vectors are $(2\pi/a)(h,l)$ with $h+l$ even and phase $(-1)^{hn}$. Against $p_0=2k_F=0.98218$ bohr⁻¹, the four vectors with $g_1=0.88858$ bohr⁻¹ lie inside, with $p_1=0.41846$ bohr⁻¹ and phase $(-1)^n$. The next shell, $g_2=1.25664$ bohr⁻¹, decays at $0.784$ bohr⁻¹. In units of $2\pi/a$ the anomalies fold to $2-p_0a/2\pi=0.437$ and, because $(-1)^n$ shifts by half the period, $1-p_1a/2\pi=0.334$.

At $2k_F$, $v=8.934$ Ha bohr³ and, with $\chi_0=-N_0/2$, $\epsilon=1.3241$. Hence $C=0.04976\times8.934^2/(8\times0.49109^2\times50\times1.3241^2)=0.02348$ Ha bohr³. The amplitudes of $1/x^2$ are $Cp_0^3=0.02225$ Ha, $4Cp_1^3=0.00688$ Ha and, for T, $4C(2\pi/a)^2p_1=0.01552$ Ha. As coefficients of $1/n^2$ they are $1.39$, $0.43$ and $0.97$ N/m (1 Ha/bohr² = 1556.9 N/m). For $n=10$, $\sin p_0x=-0.915$ and $\sin p_1x=0.876$, so $\Phi^L\simeq-(-0.02037+0.00603)/2500=5.73\times10^{-6}$ Ha/bohr².

The full values come from (1) by Gauss–Legendre quadrature on panels refined geometrically toward $p_0$ and $p_1$. The direct term was multiplied by $e^{-k^2/4}$, which omits $Z^2\mathrm{erfc}(r)/r$, equal to $2\times10^{-24}$ Ha at the nearest neighbour. Entries are in Ha/bohr².

| $n$ | L, (1) | L, (3) | T, (1) | T, (3) |
|---|---|---|---|---|
| 1 | −1.17e−2 | +1.11e−3 | −2.78e−3 | +5.38e−4 |
| 3 | −5.78e−5 | −8.21e−5 | +1.91e−5 | −4.4e−7 |
| 10 | +5.73e−6 | +5.73e−6 | −5.21e−6 | −5.44e−6 |
| 20 | +2.40e−6 | +2.22e−6 | +1.35e−6 | +1.31e−6 |
| 100 | −1.018e−7 | −1.011e−7 | −5.89e−8 | −5.91e−8 |

The law fails for the first planes, where $px$ is not large and the terms omitted from (3) are not small, and near nodes such as T at $n=3$, where $p_1x=6.28$. Relative to the $g=0$ envelope, the largest longitudinal deviation is $0.024$ for $n=100$ to $140$ and $0.006$ for $n=500$ to $600$. The ratio is near the $0.25$ that $\ln x/x$ gives between $x=500$ and $2500$ bohr, so the close agreement at $n=10$ is not typical of its neighbours.

At 300 K, $k_BT=9.50\times10^{-4}$ Ha gives $\xi_0=82.3$ bohr (16.5 planes) and $\xi_1=35.1$ bohr (7.0 planes). The $g=0$ damping factor is $0.941$, $0.292$ and $0.028$ at $n=10$, $50$ and $100$. For comparison, (2) was integrated with the thermal slice $S=2\pi k_BT\ln(1+e^{(\mu-w^2/2)/k_BT})$ at fixed density, keeping these two shells. At $n=100$ this gives $-2.21\times10^{-9}$ Ha/bohr², against $-2.12\times10^{-9}$ from the zero-temperature shell integrals times (4). The largest difference for $n=10$ to $100$ is $0.067$ of the damped $g=0$ envelope. Averaging the full zero-temperature shell integrals over the Fermi energy lowers it to about $0.035$, and the rest comes from the nonlinearity of the screened interaction in $\chi_0$. At $n=10$ heating raises $\Phi^L$ from $5.73\times10^{-6}$ to $5.90\times10^{-6}$ Ha/bohr². The opposing $g_1$ term is damped more (factor $0.727$ against $0.941$), but the zero-temperature shell integrals times (4) give only $5.81\times10^{-6}$, about half of the rise. The rest belongs to the difference just quoted.

For the chain, $t=1$ eV, $\alpha=1$ eV/Å and $\Delta=0$ or $1$ eV, so $\sinh\kappa_0=0.5$ and $2\kappa_0=0.962$ per site. The values, in eV/Å², come from the second-order sum over eigenstates of diagonalized rings. The insulator used 120 sites. The metal used 502 and 1002 sites extrapolated in the inverse ring length, since paths around the ring add $\int d\omega\,e^{-\kappa L}\propto1/L$.

| $n$ | metal | $-(-1)^n/\pi n$ | insulator |
|---|---|---|---|
| 1 | +0.4244 | +0.3183 | +1.52e−1 |
| 2 | −0.1698 | −0.1592 | −3.07e−2 |
| 3 | +0.1091 | +0.1061 | +1.55e−3 |
| 5 | +0.0643 | +0.0637 | −1.15e−5 |
| 10 | −0.0319 | −0.0318 | −2.73e−6 |

The insulator reaches $-1.1\times10^{-10}$ eV/Å² at $n=20$, but not smoothly: odd $n$ change sign and $\Phi_5$ is unusually small. For odd $n$ the even neighbours carry $\langle\eta\rangle\simeq1-2\langle\omega^2\rangle/\Delta^2=1-2tc/(\Delta n)$, and their $n^{-1/2}$ factors add $\sinh2\kappa_0/n$ to $2\cosh2\kappa_0$. With $c=\sinh2\kappa_0=1.118$ and $\cosh2\kappa_0=1.5$, $\Phi_n/\alpha^2\chi_n\simeq2-3+6.7/n-1.1/n=-1+5.6/n$. To this order the zero lies at $n\approx5.6$. The computed $\Phi_5$ is already slightly negative, so the actual sign change falls between $n=3$ and $n=5$, and higher orders in $1/n$ matter there. Quadrature of (5) at $n=1001$ gives $0.9947$ of (6). The factor $1-5.6/n$ alone gives $0.9944$, and the correction of $\chi_n$ itself, a factor $1+0.28/n$, accounts for the rest.

The Coulomb plane sums in the fcc geometry, from a smoothly windowed lattice sum with the outer region replaced by its continuum integral, are $+4.04\times10^{-3}$, $-6.40\times10^{-5}$ and $+7.23\times10^{-7}$ Ha/bohr² for $n=1,2,3$. The last ratio is $0.01129$ rather than $e^{-g_1d}=0.01176$. The $g_2$ shell, of relative size $\sqrt2\,e^{-(g_2-g_1)x}$, adds $0.036$ at $n=2$ and removes $0.006$ at $n=3$.

### What to do

Translational invariance gives $MD=2\sum_{n\ge1}\Phi_n(\cos qx-1)$ for a crystal with inversion. A tail $-\mathcal A\sin(px)/n^2$ dropped beyond $N$ removes sums of $\sin(n\theta)/n^2$, where $\theta=(p\pm q)d$ with weight $\mathcal A$ and $\theta=pd$ with weight $2\mathcal A$. Partial sums of $\sin n\theta$ are bounded by $1/|\sin(\theta/2)|$, so summation by parts bounds each by $1/[(N+1)^2|\sin(\theta/2)|]$. Within about $1/Nd$ of an anomaly $\theta$ is near a multiple of $2\pi$, and only the bound $\sum_{n>N}n^{-2}<1/N$ remains. For the model, $\mathcal A/N$ at $N=10$ is $0.14$ N/m. The scale it compares with is $MD_L=0.0429$ Ha/bohr² (67 N/m) at $q=0.5$ bohr⁻¹, from the three-dimensional form of the same Poisson sum, $(4/a^3)\sum_{\mathbf G}[(q+G_x)^2\phi(\mathbf q+\mathbf G)-G_x^2\phi(\mathbf G)]$. The bound is 0.2% of that value, but it applies beside the anomaly at $qd=0.437\pi$, where the first plane alone gives $2\times1.17\times10^{-2}(1-\cos0.437\pi)=0.019$ Ha/bohr² (29 N/m) and the bound is about 0.5%. For the transverse branch $\mathcal A/N=0.097$ N/m compares with $2\times2.78\times10^{-3}(1-\cos0.334\pi)=0.0028$ Ha/bohr² (4.3 N/m) from the first plane at its anomaly, which the second plane lowers to 3.3 N/m, so the bound is about 3%. These figures count only the resonant sum, which vanishes exactly at the anomaly and is largest just beside it. This spherical metal needs few planes except around the anomalies and near $\Gamma$. As $q\to0$ the factor $\cos qx-1$ grows as $n^2$ and cancels the $1/n^2$ of the tail, so the sound velocity does not converge with $N$ at $T=0$. For flat sheets with an unscreened response, as in the chain, the tail is $1/n$ and the sum diverges logarithmically at the anomaly at $T=0$. In the random-phase approximation $\chi_0/\epsilon=-k^2/4\pi+k^2/(4\pi\epsilon)$ stays finite there, because $\epsilon$ diverges with $\chi_0$, and the linearization in $\delta\chi_0$ used for (3) does not apply.

A uniform mesh of $N_q$ points returns $\sum_m\Phi_{n+mN_q}$, because $e^{iqN_qd}=1$ on the mesh, so a long tail is folded back rather than lost. In a metal, find the spanning vectors $p$ from the Fermi surface and estimate $\xi=1/[\pi k_BT(1/v_1+1/v_2)]$ for the Fermi–Dirac width in use, where $v_1$ and $v_2$ are the band speeds along the normal at the two joined points. For free electrons this is (4). Either take $Nd$ equal to several $\xi$, with a supercell or mesh of at least $2N$ planes, or compute $D(q)$ directly near the anomalies and near $\Gamma$. A wider smearing shortens $\xi$ in inverse proportion, and the result then converges to the phonons of a hotter electron gas. A $k$ spacing $\Delta k$ along the normal corresponds to a period $2\pi/\Delta k$, and $G$ at the lowest frequency decays as $e^{-x/2\xi_0}$, so that period must exceed $2x$ by several $\xi_0$ for the largest distance $x$ to be resolved.

In an insulator, read the rate from $\ln|\Phi_n|$ over several distant planes, since a single small value may be a sign change and the power prefactor biases the slope at short distance. On a mesh through $\Gamma$, use the limit of $D(q)$ along the line. Any other value, off by $\delta$, adds $M\delta/N_q$ to every $\Phi_n$ and imitates an infinite range.
